Isoefficiency of domain decomposition: how a multigrid Poisson solver for a gold slab responds to changes

1. The problem and the model

A periodic cubic cell of edge 5.12 nm contains a gold slab and a vacuum gap. The cell is neutral, and its electrostatic potential φ obeys Poisson's equation, ∇²φ = −ρ/ε₀, where ρ is the total charge density. The equation is discretised on n³ points with n = 256, a spacing of 0.0200 nm. The points are shared equally among p = 512 processes.

The Laplacian is a star stencil of half-width w: each point uses itself and w neighbours on either side along each axis, 6w + 1 points in all. One application of the stencil to a whole grid is called a pass. A pass takes f floating-point operations (flops) per point. We assume one multiplication and one addition per stencil point, so f = 12w + 2. The base case has w = 1 and f = 14.

The computer is a model with three assumed parameters. One flop takes γ = 0.5 ns. A message of m words takes α + βm, with a latency α = 2 µs and a transfer time β = 2 ns per word, one word being one grid value. A process handles its messages one after another and does not compute meanwhile. Sending one message while receiving another of the same length counts as one message, and messages between different processes do not delay each other. All times and efficiencies below are those of this model.

The parallel efficiency is the time on one process, which sends no messages, divided by p times the time on p processes. The isoefficiency law is the growth of n³ with p that keeps this efficiency fixed.

2. Efficiency of one pass

Cut the grid into p cubes of side L = n/p^(1/3), measured in grid points, with L ≥ w. To apply the stencil, a process needs a layer of thickness w, the halo, from each of its six face neighbours. A star stencil reaches no edge or corner neighbour, so a pass needs six messages of wL² words each. Its time is

t(L) = γfL³ + 6α + 6βwL².   (1)

The three terms are arithmetic, latency and transfer. One process would need γfn³ = pγfL³, so the efficiency is

E = 1/(1 + R),   R = (6α + 6βwL²)/(γfL³).   (2)

The overhead ratio R has a latency part proportional to 1/L³ and a transfer part proportional to 1/L. Halving L multiplies the first by 8 and the second by 2.

More generally, cut along d axes into pieces of thickness b = n/p^(1/d), with b ≥ w. The choice d = 3 gives cubes, d = 2 gives pencils, and d = 1 gives the slab decomposition, whose pieces we call plates to keep them apart from the gold slab. Each piece has n³/p points and 2d faces of n³/(pb) points each. Dividing the time of its 2d messages by the arithmetic time γfn³/p gives

R = 2dαp/(γfn³) + 2dβw p^(1/d)/(γfn).   (3)

For d = 3 this is equation (2).

3. Isoefficiency of one pass

A target efficiency E₀ fixes R at κ = 1/E₀ − 1. Treat n as continuous and put n = b p^(1/d) in equation (3). The condition R = κ becomes

A p^(1 − 3/d)/b³ + B/b = 1,   A = 2dα/(γfκ),   B = 2dβw/(γfκ).   (4)

The left side falls steadily as b grows, so there is one positive root, and it exceeds B. We take B ≥ w, so that this root meets the condition b ≥ w.

For cubes, p drops out of equation (4). The side L is then fixed, and n³ = pL³ is proportional to p. For pencils and plates the first term tends to zero as p grows, so b falls towards B. With the sign ~ meaning that the ratio of the two sides tends to 1 at large p,

n³ ~ B³p^(3/2) for pencils,   n³ ~ B³p³ for plates.   (5)

A global sum, such as the norm of a residual, adds a tree reduction. For p a power of two, partial sums are combined in pairs in log₂p stages, and the result returns in as many stages. Each stage is one message of one word, and we charge no arithmetic for it, so the reduction takes 2(α + β)log₂p. For cubes with one reduction per pass, fixed efficiency requires

κγfL³ = 6α + 6βwL² + 2(α + β)log₂p.

The last term grows without bound, so L must too. After division by L³ the first two terms on the right tend to zero, which leaves

n³ ~ [2(α + β)/(κγf)] p log₂p.   (6)

4. The multigrid cycle

A multigrid V-cycle visits a sequence of grids of side n, n/2, n/4 and so on, one after another, and then returns to the finest. We stop the coarsening at side 4. Every level, the coarsest included, is charged an assumed ν = 4 passes, which stand for smoothing, residual, restriction and interpolation. The cycle ends with one tree reduction. We take n and p^(1/3) to be powers of two, with p ≥ 8, L ≥ 2 and w ≤ 2, and all results are per cycle.

On the first K = log₂L levels all processes work, on cubes of side L, L/2, …, 2. One more coarsening leaves one point per process. Groups of eight processes then merge their points on one member, which again holds a cube of side 2 while the other seven wait. A merge costs seven one-word messages on the way down and seven on the way up, or 14(α + β). Merging repeats until eight processes remain active, which gives G = log₈p − 1 merged levels. The total number of levels, K + G = log₂n − 1, does not depend on p.

The base case has K = 5 and G = 2. Equation (1) gives the following times for one pass, with each efficiency referred to all p processes.

Grid side | Active processes | Cube side | Time (µs) | Efficiency
256 | 512 | 32 | 254 | 0.904
128 | 512 | 16 | 43.7 | 0.655
64 | 512 | 8 | 16.4 | 0.219
32 | 512 | 4 | 12.6 | 0.0354
16 | 512 | 2 | 12.1 | 0.00463
8 | 64 | 2 | 12.1 | 5.78 × 10⁻⁴
4 | 8 | 2 | 12.1 | 7.23 × 10⁻⁵

No pass can take less than 6α = 12 µs, so the time levels off while the work keeps falling by a factor of 8 per level.

Over the first K levels the cube volumes form a geometric series with sum (8/7)(L³ − 1), and the face areas one with sum (4/3)(L² − 1). Adding the merged levels and the reduction gives the cycle time

T = γNγ + αNα + βNβ,   (7)

where the numbers of flops, messages and words that follow one another in time are

Nγ = νf[(8/7)(L³ − 1) + 8G],
Nα = 6ν(K + G) + 14G + 2 log₂p,
Nβ = 6νw[(4/3)(L² − 1) + 4G] + 14G + 2 log₂p.   (8)

On one process the grids of side 4 to n take a time T₁, and the cycle has an efficiency η:

T₁ = (8/7)νγf(n³ − 8),   η = T₁/(pT).   (9)

The base case has T = 1543 µs and η = 0.680, against E = 0.904 for the finest level alone. That level holds 87.5% of the arithmetic but takes 65.8% of the time. The density ρ appears in none of the counts, so adding gold layers inside the same cell leaves T and η unchanged.

5. The question

Starting from the base case each time, predict the sign and size of the change in T and η, first by reasoning and then by calculation, when:

(a) the latency α doubles;
(b) the transfer time β doubles;
(c) the time per flop γ is halved;
(d) the stencil half-width goes from 1 to 2;
(e) eight times as many processes work on the same grid;
(f) the cell edge doubles at the same spacing and the same number of points per process;
(g) the two coarsest levels are moved to a single process.

(h) For a single pass on the finest grid with p = 64, predict the effect of replacing cubes by pencils or plates. Find for each shape how much the grid must grow to hold E₀ = 0.8 when p rises to 4096.

6. The answers

Define the shares of the cycle time as sγ = γNγ/T, sα = αNα/T and sβ = βNβ/T. They add up to 1, and in the base case they are 68.0%, 27.7% and 4.27%. Equation (7) is linear in each machine parameter. Multiplying one parameter by k therefore gives a new time T′ with

T′/T = 1 + (k − 1)s,   (10)

where s is the share of that parameter. A prime marks the changed case throughout.

(a) Doubled latency

Reasoning. T₁ does not contain α, so T rises and η falls by the same factor. A pass on the finest level slows by its own latency share, 4.73%. The cycle should respond more strongly, because each of its levels pays the same latency, whereas the arithmetic of all levels together is about 8/7 of that of the finest. The halo messages alone add 6ν(K + G)α = 336 µs, so the cycle must lengthen by at least 21.8%.

Calculation. With merges and reduction there are Nα = 214 messages. Equation (10) gives a rise of 27.7%, to T′ = 1971 µs, and η falls from 0.680 to 0.532. The coarse levels, the merges and the reduction account for 88.8% of the added time.

(b) Doubled transfer time

Reasoning. The signs are those of (a). The face area, however, shrinks by a factor of 4 per level, so the whole cycle transfers about 4/3 as many words as the finest level. The added time should be close to (4/3)·6νβwL² = 65.5 µs, well below that of (a).

Calculation. The added time is βNβ = 65.9 µs, or 4.27%, and η falls to 0.652. On the finest level latency and transfer are nearly equal, at 12 µs and 12.3 µs per pass. For the cycle, doubling the latency nevertheless costs 6.49 times as much as doubling the transfer time.

(c) Faster arithmetic

Reasoning. The cycle gets shorter, but by less than half, since the messages take as long as before. The one-process time is halved, so the efficiency falls. The efficiency depends on the machine through the ratios α/γ and β/γ, so halving γ acts on η like (a) and (b) together. The overhead ratio 1/η − 1 = 0.471 should about double, which predicts η′ ≈ 0.515.

Calculation. Equation (10) with k = 1/2 shortens the cycle by sγ/2 = 34.0%, to T′ = 1018 µs. Equation (9) gives η′ = 0.515. The solver is faster and less efficient at the same time.

(d) A wider stencil

Reasoning. The halo doubles in thickness, and f grows by a factor of 13/7, from 14 to 26. The number of messages is unchanged, since the smallest cube, of side 2, still supplies the whole halo. The arithmetic grows by 6/7 of its value and the transfer at most doubles, so T rises by at most (6/7)sγ + sβ = 62.5%. T₁ rises by 6/7 of its value. Because the shares add up to 1, T rises by a smaller fraction than T₁ whenever sβ < 6sα. The base case meets this condition, so η must rise.

Calculation. Equations (7) to (9) with w = 2 give T′ = 2508 µs, a rise of 62.5%, and η′ = 0.776. The solver is slower and more efficient, because the same latency is spread over more arithmetic.

(e) Eight times as many processes on the same grid

Reasoning. The side L is halved, so the arithmetic time falls by about a factor of 8 and the transfer time by about a factor of 4. The number of levels stays the same, and so does the latency of the halos. One more merge adds 14 messages, and three more tree stages in each direction add 6. The estimate is

T′ ≈ T(sγ/8 + sβ/4 + sα) + 20α = 616 µs.

The cycle is shorter, but by much less than a factor of 8, so η falls.

Calculation. For p = 4096 and L = 16, equations (7) to (9) give T′ = 617 µs and η′ = 0.213. The speed rises by a factor of 2.50, and latency now takes 75.9% of the cycle. At fixed n, Nα increases with p, so no larger process count can bring T below the base value of αNα. The gain in speed from adding processes is therefore less than 1/sα = 3.60.

(f) A larger cell with the same load per process

Reasoning. Doubling n and multiplying p by 8 keeps L fixed. This follows the law n³ ∝ p for cubes, and by equation (2) the efficiency of each of the first K levels is unchanged. The cycle, however, gains one merged level, one merge and three tree stages in each direction. Its time must rise by

D = νt(2) + 20(α + β) = 88.5 µs,

while T₁/p stays almost the same, so η falls.

Calculation. For n = 512 and p = 4096, equations (7) to (9) give T′ = 1631 µs, a rise of 5.73%, and η′ = 0.643. If L is treated as continuous in those equations, the base efficiency returns at L = 34.1, which is 20.5% more points per process.

Every further factor of 8 in p at fixed L adds the same D. The overhead T − T₁/p therefore consists of D log₈p and terms that grow no faster than L². At fixed efficiency it must equal κT₁/p, which grows as (8/7)κνγfL³. The argument that gave equation (6), with log₈p = (1/3)log₂p, now gives

n³ ~ [7D/(24κνγf)] p log₂p.   (11)

The reduction contributes 6(α + β) to D, or 13.6% of it. Removing the reduction would lower the coefficient in equation (11), but the merged levels would still impose the p log p law.

(g) The two coarsest levels on one process

Reasoning. A process that holds a whole grid of side u needs no halo messages and takes γfu³ per pass. This beats the distributed time t(2) when u < [t(2)/(γf)]^(1/3) = 12.0. The grids of side 8 and 4 satisfy the condition, and the grid of side 16 does not.

Moving these two levels removes 12ν halo messages. Collecting the grid of side 8 from all 512 processes takes three eight-to-one merges in place of two, which adds 14 messages. The single process also takes on the arithmetic of both grids. The expected saving is (12ν − 14)α − νγf(8³ + 4³) = 51.9 µs, so T should fall and η rise.

Calculation. The passes become shorter by ν[2t(2) − γf(8³ + 4³)] = 80.7 µs. The three merges carry messages of 1, 8 and 8² words and cost 14[3α + (1 + 8 + 8²)β] in place of 2·14(α + β), an increase of 30.0 µs. The net saving is 50.7 µs, or 3.29% of the cycle. The work T₁ is unchanged, and η rises to 0.703.

(h) Pencils or plates in place of cubes

Reasoning. Each step from cubes to pencils to plates saves two messages, or 4 µs per pass. The transfer time, 2dβwn²p^(1/d)/p, moves the other way. For n = 256 and p = 64 it is 49.2 µs for cubes, 65.5 µs for pencils and 262 µs for plates. Each step adds more transfer time than it saves in latency, so E falls, slightly for pencils and further for plates.

At fixed efficiency, multiplying p by 64 multiplies n³ by the same factor for cubes. The limiting laws (5) give factors of 512 for pencils and 2.62 × 10⁵ for plates. These two are upper bounds, because the thickness b falls towards B as p grows.

Calculation. Equation (3) gives E = 0.968 for cubes, 0.961 for pencils and 0.873 for plates. For E₀ = 0.8, that is κ = 0.250, the roots of equation (4) give the following grid sides, all with b ≥ w.

Shape | n at p = 64 | n at p = 4096 | Growth of n³
Cubes | 86.3 | 345 | 64
Pencils | 81.1 | 406 | 126
Plates | 153 | 9360 | 2.31 × 10⁵

At p = 64 the target is met on grids so small that a cube spends more time on latency than on transfer, and pencils, with two messages fewer, reach it on a smaller grid than cubes. At p = 4096 the order is reversed: to reach the same efficiency, pencils need 1.63 times as many grid points as cubes, and plates need 1.99 × 10⁴ times as many.